# Recoupling the $3d^9\,5g$ levels of Cu II

Dear colleague,

A Cu II level labelled in jK coupling, such as $3d^9({}^2D_{5/2})\,5g\;{}^2[11/2]_6$, can be rewritten in LS, LK or jj coupling with 6j symbols, square roots and sign factors. Here are the coefficients, two derivations of them, and their values for this level.

## Conventions and result

The core has $L_c,S_c,J_c$ and the outer electron $l,s,j$. I write $[x]=2x+1$, use Condon–Shortley phases, and couple in the order shown:

$$
\begin{aligned}
|LS\rangle&=|((L_c l)L,(S_c s)S)J\rangle, & |LK\rangle&=|(((L_c l)L,S_c)K,s)J\rangle,\\
|jK\rangle&=|(((L_c S_c)J_c,l)K,s)J\rangle, & |jj\rangle&=|((L_c S_c)J_c,(l s)j)J\rangle .
\end{aligned}
$$

All overlaps are real and independent of $M$. The core contains no $5g$ electron, so adding one with a creation operator preserves inner products. The antisymmetrised states therefore have the same overlaps as the simple products.

The result is

$$\langle LK|LS\rangle=(-1)^{L+S_c+s+J}\sqrt{[K][S]}\begin{Bmatrix}L&S_c&K\\ s&J&S\end{Bmatrix}\tag{1}$$

$$\langle jK|LK\rangle=(-1)^{S_c+l+J_c+L}\sqrt{[J_c][L]}\begin{Bmatrix}S_c&L_c&J_c\\ l&K&L\end{Bmatrix}\tag{2}$$

$$\langle jK|jj\rangle=(-1)^{J_c+l+s+J}\sqrt{[K][j]}\begin{Bmatrix}J_c&l&K\\ s&J&j\end{Bmatrix}\tag{3}$$

$$\langle jj|LS\rangle=\sqrt{[J_c][j][L][S]}\begin{Bmatrix}L_c&S_c&J_c\\ l&s&j\\ L&S&J\end{Bmatrix}\tag{4}$$

The two states share $L$ in (1), $K$ in (2) and $J_c$ in (3). If the shared number differs, the overlap is zero.

## First derivation: recoupling whole vectors

For three commuting angular momenta $a,b,c$, Racah's recoupling theorem states

$$\langle((ab)e,c)J|(a,(bc)f)J\rangle=(-1)^{a+b+c+J}\sqrt{[e][f]}\begin{Bmatrix}a&b&e\\ c&J&f\end{Bmatrix}.\tag{5}$$

Exchanging two coupled partners gives $|(ab)e\rangle=(-1)^{a+b-e}|(ba)e\rangle$.

**LK and LS.** Both contain $(L_c l)L$, which acts as one vector. Put $a=L$, $b=S_c$, $c=s$, $e=K$, $f=S$ in (5). This is (1).

**jK and jj.** Both contain $(L_cS_c)J_c$. Put $a=J_c$, $b=l$, $c=s$, $e=K$, $f=j$. This is (3).

**jK and LK.** Both couple $K$ with $s$ last, so the overlap is that of the two ways of forming $K$. Exchange $L_c$ with $S_c$ in the bra, and $L$ with $S_c$ in the ket. Equation (5) then applies with $a=S_c$, $b=L_c$, $c=l$, $e=J_c$, $f=L$ and total $K$. The sign exponent is

$$(L_c+S_c-J_c)+(L+S_c-K)+(S_c+L_c+l+K)=(S_c+l+J_c+L)+2(L_c+S_c-J_c).$$

The last term is even, which leaves (2).

**jj and LS.** Insert complete sets of jK and LK states. The shared labels leave one sum:

$$\langle jj|LS\rangle=\sum_K\langle jK|jj\rangle\langle jK|LK\rangle\langle LK|LS\rangle .$$

The three sign exponents add to $2(L+S_c+s+J+l+J_c)$. Here $L$, $l$ and $S_c+J_c$ are integers, and so is $s+J+K$. The sign is therefore $(-1)^{2K}$, and

$$\langle jj|LS\rangle=\sqrt{[J_c][j][L][S]}\sum_K(-1)^{2K}[K]\begin{Bmatrix}L&S_c&K\\ s&J&S\end{Bmatrix}\begin{Bmatrix}S_c&L_c&J_c\\ l&K&L\end{Bmatrix}\begin{Bmatrix}J_c&l&K\\ s&J&j\end{Bmatrix}.\tag{6}$$

The sum is Wigner's expansion of the 9j symbol in (4).

## Second derivation: summing over magnetic quantum numbers

Now start from 3jm symbols, with

$$\langle a\alpha\, b\beta|e\epsilon\rangle=(-1)^{a-b+\epsilon}\sqrt{[e]}\begin{pmatrix}a&b&e\\ \alpha&\beta&-\epsilon\end{pmatrix}.$$

An odd column permutation, or a reversal of all three projections, multiplies a 3jm symbol by $(-1)$ to the sum of its upper row. The 6j symbol is defined by

$$
\begin{aligned}
\begin{Bmatrix}j_1&j_2&j_3\\ j_4&j_5&j_6\end{Bmatrix}=\sum_{m}(-1)^{\sum_k(j_k-m_k)}
&\begin{pmatrix}j_1&j_2&j_3\\-m_1&-m_2&-m_3\end{pmatrix}\begin{pmatrix}j_1&j_5&j_6\\ m_1&-m_5&m_6\end{pmatrix}\\
\times&\begin{pmatrix}j_4&j_2&j_6\\ m_4&m_2&-m_6\end{pmatrix}\begin{pmatrix}j_4&j_5&j_3\\-m_4&m_5&m_3\end{pmatrix}.
\end{aligned}
$$

The 9j symbol is the sum over nine projections of six 3jm symbols, one for each row and column. Each projection appears twice with the same sign. An overlap may be averaged over $M$, which gives a factor $1/[J]$ and completes the sums.

**Changing the association.** The left side of (5) becomes

$$\sqrt{[e][f]}\sum(-1)^p\begin{pmatrix}a&b&e\\ \alpha&\beta&-\epsilon\end{pmatrix}\begin{pmatrix}e&c&J\\ \epsilon&\gamma&-M\end{pmatrix}\begin{pmatrix}b&c&f\\ \beta&\gamma&-\varphi\end{pmatrix}\begin{pmatrix}a&f&J\\ \alpha&\varphi&-M\end{pmatrix},$$

with $p=2a-2c+e-f+\epsilon+\varphi+2M$. In the 6j definition for $\{a\,b\,e;c\,J\,f\}$, set $(m_1,\dots,m_6)=(-\alpha,-\beta,\epsilon,-\gamma,-M,-\varphi)$. The last two symbols above each need one reversal and one odd permutation, whose signs cancel. The second needs a cyclic permutation. The products therefore agree, and the definition carries the exponent $q=a+b+c+e+f+J+\gamma+M+\varphi$. Since $M=\epsilon+\gamma$,

$$p-q=a-b-3c-2f-J+2\epsilon=(a+b+c+J)-2(b+2c+f+J-\epsilon).$$

The last bracket is an integer, so (5) is proved. The substitutions $(a,b,c,e,f)=(L,S_c,s,K,S)$ and $(J_c,l,s,K,j)$ give (1) and (3).

**Changing the partner.** For $\langle((ab)e,c)J|((ac)g,b)J\rangle$ the Clebsch–Gordan exponent is $p'=2a-2b-2c+e+g+\epsilon+\nu+2M$, where $\nu$ is the projection of $g$. Compare with $\{b\,a\,e;c\,J\,g\}$, using $(m_1,\dots,m_6)=(-\beta,-\alpha,\epsilon,-\gamma,-M,-\nu)$. The symbol $(a\,b\,e)$ needs an odd permutation and $(g\,b\,J)$ a reversal. The signs from the other two cancel. With $q'=a+b+c+e+g+J+\gamma+M+\nu$, the net exponent is

$$p'+(a+b+e)+(b+g+J)-q'=(b+c+e+g)+2(a-b-2c+\epsilon).$$

The last bracket is an integer. The overlap is $(-1)^{b+c+e+g}\sqrt{[e][g]}\,\{b\,a\,e;c\,J\,g\}$. Setting $(a,b,c,e,g)=(L_c,S_c,l,J_c,L)$ and replacing the total $J$ by $K$ gives (2).

**From LS to jj directly.** Six Clebsch–Gordan coefficients supply the six rows and columns of (4). Their exponents add to $2L_c-2s+J_c-j+L-S+4M$. Reversing the projections in $(L\,S\,J)$ and $(J_c\,j\,J)$ makes every repeated projection agree in sign, and adds $L+S+J_c+j+2J$. The total is $2(L_c+L+J_c+J-s)+4M$, which is even because $J_c+J-s$ is an integer. The square roots and $1/[J]$ combine to $\sqrt{[J_c][j][L][S]}$. This is (4), obtained without $K$. Inserting the complete jK and LK sets then proves the expansion in (6).

## What each route assumes

Both assume commuting angular momenta, integer $L_c$ and $l$, and the stated order and phases. Radial functions and energies do not enter.

- The first route assumes Racah's theorem, the exchange phase and Wigner's expansion of the 9j symbol.
- The second assumes the symmetries of 3jm symbols and the definitions of 6j and 9j symbols as sums over projections. It proves Racah's theorem and Wigner's expansion along the way.

## Your $5g$ level

Take $L_c=2$, $S_c=s=1/2$, $l=4$, $J=6$, and assume that the level is the pure jK state $J_c=5/2$, $K=11/2$. Equations (1)–(3) give its components:

| Scheme | Component | Amplitude | Weight |
|---|---|---:|---:|
| LS | ${}^1I_6$ | 0.248 | 0.0615 |
| LS | ${}^3I_6$ | −0.268 | 0.0718 |
| LS | ${}^3H_6$ | 0.931 | 0.867 |
| LK | $L=6$, $K=11/2$ | −0.365 | 0.133 |
| LK | $L=5$, $K=11/2$ | 0.931 | 0.867 |
| jj | $J_c=5/2$, $j=9/2$ | 0.978 | 0.957 |
| jj | $J_c=5/2$, $j=7/2$ | −0.207 | 0.0427 |

The ${}^3H_6$ component has the largest LS weight.

The weights also fix the first-order Zeeman factor. With orbital and spin factors 1 and 2, $\mathbf S\cdot\mathbf J$ is diagonal in LS coupling, so

$$g=1+\sum_{L,S}|\langle LS|jK\rangle|^2\,\frac{J(J+1)+S(S+1)-L(L+1)}{2J(J+1)} .$$

This gives $g$ = 1.1462. The projection theorem provides a check within jK coupling. Let

$$G(x;y,z)=\frac{x(x+1)+y(y+1)-z(z+1)}{2x(x+1)}$$

be the projection factor of $\mathbf y$ on $\mathbf x=\mathbf y+\mathbf z$. The outer spin projects directly on $\mathbf J$, and the core spin projects through $\mathbf J_c$ and $\mathbf K$:

$$g=1+G(J;s,K)+G(J;K,s)\,G(K;J_c,l)\,G(J_c;S_c,L_c).$$

This gives 1.1462, in agreement with the LS sum.